# Interface Prefactor for Tunnelling through an Abrupt Triangular Oxide Barrier: verification in Python

```python
"""Exact transmission through an abrupt triangular oxide barrier.

Result under test, with Airy functions evaluated at xi = phi/(F*ell):
  T = (4*g/pi)/(Ai^2 + Bi^2 + g^2*(Ai'^2 + Bi'^2) + 2*g/pi)
and, for a thick barrier,
  T -> 4*r/(1+r^2) * exp(-(4/3)*xi^(3/2)).
phi: barrier above the electron energy (eV); F: force (eV/nm);
ell = (hbar^2/(2*m_b*F))^(1/3); g = m_e/(m_b*k*ell);
k: emitter wave number; r: barrier velocity / emitter velocity;
m_e, m_b: emitter and oxide masses in units of the free mass.
Lengths are in nm and energies in eV throughout the calculation.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp, trapezoid
from scipy.optimize import brentq
from scipy.special import airy, expit

# Squared wave number per eV for the free mass, in nm^-2/eV.
WAVE = 2 * const.m_e * const.e * 1e-18 / const.hbar**2
BOLTZMANN = const.k / const.e


def airy_transmission(xi, gamma, values):
    ai, aip, bi, bip = values
    denominator = (ai**2 + bi**2 + gamma**2 * (aip**2 + bip**2)
                   + 2 * gamma / np.pi)
    return 4 * gamma / np.pi / denominator


def exact_transmission(kinetic, phi, force, m_e, m_b):
    ell = (WAVE * m_b * force) ** (-1 / 3)
    xi = phi / (force * ell)
    gamma = m_e / (m_b * np.sqrt(WAVE * m_e * kinetic) * ell)
    return airy_transmission(xi, gamma, airy(xi))


def bare_exponent(phi, force, m_b):
    return 4 * np.sqrt(WAVE * m_b) * phi**1.5 / (3 * force)


def velocity_ratio(kinetic, phi, m_e, m_b):
    return np.sqrt(phi / m_b) / np.sqrt(kinetic / m_e)


def prefactor(ratio):
    return 4 * ratio / (1 + ratio**2)


def integrate_wave(profile, left, right, slope, kinetic, m_e, m_b):
    """Integrate backward from an outgoing wave; return T and |psi/A|^2."""
    def equation(z, y):
        return [y[1], WAVE * m_b * profile(z) * y[0]]
    solution = solve_ivp(equation, (right, left), [1 + 0j, slope],
                         method="DOP853", rtol=1e-10, atol=1e-12)
    assert solution.success
    psi, derivative = solution.y[:, -1]
    k = np.sqrt(WAVE * m_e * kinetic)
    incident = (psi + m_e * derivative / (1j * k * m_b)) / 2
    transmission = (slope.imag / m_b) / (k / m_e * abs(incident)**2)
    return transmission, abs(psi / incident)**2


def outgoing_slope(z, phi, force, m_b):
    energy = force * z - phi
    return 1j * np.sqrt(WAVE * m_b * energy) - force / (4 * energy)


def action(profile, start, end, m_b):
    return 2 * quad(lambda z: np.sqrt(WAVE * m_b * max(profile(z), 0)),
                    start, end, limit=200)[0]


# Inputs of the worked example.
kinetic, phi, m_e, m_b = 10.0, 3.0, 1.0, 0.5
field, thickness, breakdown = 8.0, 8.0, 10.0   # MV/cm, nm, MV/cm
force = field * 1e8 * 1e-9                     # eV/nm

ell = (WAVE * m_b * force) ** (-1 / 3)
xi = phi / (force * ell)
k = np.sqrt(WAVE * m_e * kinetic)
kappa = np.sqrt(WAVE * m_b * phi)
gamma = m_e / (m_b * k * ell)
r = velocity_ratio(kinetic, phi, m_e, m_b)
P = prefactor(r)
S = bare_exponent(phi, force, m_b)
T = exact_transmission(kinetic, phi, force, m_e, m_b)
bare = np.exp(-S)

# Closed form against direct integration, including a slow emitter.
worst = 0.0
for energy, height, pull, mass in [(10, 3, 0.8, 1.0), (0.2, 3, 0.8, 0.9),
                                   (2, 1, 1.2, 0.3)]:
    numeric, density = integrate_wave(
        lambda z: height - pull * z, 0, 60,
        outgoing_slope(60, height, pull, m_b), energy, mass, m_b)
    formula = exact_transmission(energy, height, pull, mass, m_b)
    worst = max(worst, abs(numeric / formula - 1))
    if energy == 10:
        numeric_T, interface_density = numeric, density
assert worst < 1e-5
density_estimate = 4 / (1 + r**2)
assert abs(interface_density / density_estimate - 1) < 0.02

# The elementary exponent against quadrature.
turning = phi / force
assert abs(action(lambda z: phi - force * z, 0, turning, m_b) / S - 1) < 1e-7

# First correction to the asymptotic law, at high precision.
mp.mp.dps = 40
for ratio in (0.4, 2.0):
    zeta = mp.mpf(200)
    argument = (mp.mpf(3) * zeta / 2) ** (mp.mpf(2) / 3)
    values = (mp.airyai(argument), mp.airyai(argument, derivative=1),
              mp.airybi(argument), mp.airybi(argument, derivative=1))
    full = airy_transmission(argument, ratio / mp.sqrt(argument), values)
    measured = (full * mp.exp(2 * zeta) / prefactor(ratio) - 1) * zeta
    predicted = -(5 - 7 * ratio**2) / (36 * (1 + ratio**2))
    assert abs(measured / predicted - 1) < 0.03

# Smooth grading with equal masses removes the abrupt-interface factor.
width, weak_force = 2.0, 0.2


def graded(z):
    return ((phi + kinetic) * expit(2 * z / width) - kinetic
            - weak_force * width / 2 * np.logaddexp(0, 2 * z / width))


entry = brentq(graded, -width, 2 * width)
exit_point = brentq(graded, 2 * width, 40)
graded_T, _ = integrate_wave(graded, -8 * width, 60,
                             outgoing_slope(60, phi, weak_force, m_b),
                             kinetic, m_b, m_b)
graded_ratio = graded_T * np.exp(action(graded, entry, exit_point, m_b))
abrupt_ratio = (exact_transmission(kinetic, phi, weak_force, m_b, m_b)
                * np.exp(bare_exponent(phi, weak_force, m_b)))
assert abs(graded_ratio - 1) < 0.1
assert abs(abrupt_ratio - 1) > 0.5

# Barrier height inferred if the bare exponential is given the exact T.
inferred_phi = phi * (-np.log(T) / S) ** (2 / 3)
barrier_error = phi - inferred_phi
slope_energy = 2 * kappa / force
assert abs(barrier_error / (np.log(P) / slope_energy) - 1) < 0.05


# Finite oxide between identical metals: echo from the anode.
def finite_ratio(length, matched=False):
    oxide_energy = force * length - phi
    anode_energy = kinetic + force * length
    if matched:
        slope = 1j * np.sqrt(WAVE * m_b * oxide_energy)
    else:
        slope = 1j * np.sqrt(WAVE * m_e * anode_energy) * m_b / m_e
    result, _ = integrate_wave(lambda z: phi - force * z, 0, length,
                               slope, kinetic, m_e, m_b)
    return result / T


lengths = np.linspace(7, 9, 41)
echo = np.array([finite_ratio(length) for length in lengths])
anode_velocity = np.sqrt((kinetic + force * lengths) / m_e)
oxide_velocity = np.sqrt((force * lengths - phi) / m_b)
envelope = anode_velocity / oxide_velocity
assert np.all(echo < 1.04 * envelope) and np.all(echo > 0.96 / envelope)
assert echo.max() > 1.2 and echo.min() < 0.8
echo_here = finite_ratio(thickness)
echo_matched = finite_ratio(thickness, matched=True)
assert abs(echo_matched - 1) < 0.03

# Image-force lowering, evaluated through the change of exponent.
image_strength = const.e / (16 * np.pi * const.epsilon_0) * 1e9
image_factors = []
for permittivity in (2.1, 3.9):
    image = image_strength / permittivity
    root = np.sqrt(phi**2 - 4 * force * image)
    ends = (phi - root) / (2 * force), (phi + root) / (2 * force)
    lowered = action(lambda z: phi - force * z - image / z, *ends, m_b)
    image_factors.append(np.exp(S - lowered))

# Two-band imaginary dispersion with a rough oxide gap.
gap = 9.0
two_band = action(lambda z: (phi - force * z)
                  * (1 - (phi - force * z) / gap), 0, turning, m_b)
band_factor = np.exp(S - two_band)

# Thermal spread for normal incidence, relative to zero temperature.
offset = np.linspace(-2, 2, 8001)
spectrum = exact_transmission(kinetic + offset, phi - offset,
                              force, m_e, m_b)
cold = trapezoid(spectrum[offset <= 0], offset[offset <= 0])
thermal = []
for temperature in (300, 400):
    occupation = expit(-offset / (BOLTZMANN * temperature))
    thermal.append(trapezoid(occupation * spectrum, offset) / cold)
angle = np.pi * slope_energy * BOLTZMANN * 300
assert abs(thermal[0] / (angle / np.sin(angle)) - 1) < 0.05

# In-plane motion at fixed total energy raises the normal barrier.
in_plane = 0.025
in_plane_factor = exact_transmission(
    kinetic - in_plane, phi + in_plane * m_e / m_b, force, m_e, m_b) / T

print(f"emitter kinetic energy: {kinetic:.1f} eV")
print(f"barrier above electron energy: {phi:.1f} eV")
print(f"emitter mass, oxide mass: {m_e:.1f}, {m_b:.1f} free masses")
print(f"oxide field: {field:.1f} MV/cm")
print(f"force on electron: {force:.2f} eV/nm")
print(f"oxide thickness: {thickness:.1f} nm")
print(f"classical exit point: {turning:.3f} nm")
print(f"Airy length ell: {ell:.4f} nm")
print(f"Airy argument xi: {xi:.4f}")
print(f"emitter wave number k: {k:.3f} 1/nm")
print(f"initial decay constant kappa: {kappa:.3f} 1/nm")
print(f"matching parameter gamma: {gamma:.4f}")
print(f"velocity ratio r: {r:.4f}")
print(f"matching prefactor P: {P:.4f}")
print(f"bare exponent 2*zeta: {S:.3f}")
print(f"bare WKB exponential: {bare:.4e}")
print(f"P times bare exponential: {P * bare:.4e}")
print(f"exact Airy transmission: {T:.4e}")
print(f"direct-integration transmission: {numeric_T:.4e}")
print(f"exact / bare: {T / bare:.4f}")
print(f"exact / (P times bare): {T / (P * bare):.5f}")
print(f"largest relative error, three ODE tests: {worst:.1e}")
print(f"interface density, numerical: {interface_density:.4f}")
print(f"interface density, 4/(1+r^2): {density_estimate:.4f}")
print(f"barrier error from bare formula: {barrier_error:.4f} eV")
for test_field in (4, 8, 12):
    test_force = test_field * 0.1
    ratio = (exact_transmission(kinetic, phi, test_force, m_e, m_b)
             * np.exp(bare_exponent(phi, test_force, m_b)))
    print(f"field {test_field} MV/cm, exact / bare: {ratio:.4f}")
for energy in (0.1, 1.0, 6.0, 10.0):
    ratio = exact_transmission(energy, phi, force, m_e, m_b) / bare
    factor = prefactor(velocity_ratio(energy, phi, m_e, m_b))
    print(f"emitter {energy:.1f} eV: P {factor:.4f}, "
          f"exact / bare {ratio:.4f}")
print(f"grading test, width {width:.1f} nm, force {weak_force:.1f} eV/nm")
print(f"equal masses, graded exact / WKB: {graded_ratio:.4f}")
print(f"equal masses, abrupt exact / WKB: {abrupt_ratio:.4f}")
print(f"finite / semi-infinite T at 8 nm: {echo_here:.3f}")
print(f"same ratio on a coarse grid, 7 to 9 nm: {echo.min():.3f} to {echo.max():.3f}")
print(f"same ratio, velocity-matched anode: {echo_matched:.3f}")
print(f"image factor, permittivity 2.1: {image_factors[0]:.2f}")
print(f"image factor, permittivity 3.9: {image_factors[1]:.2f}")
print(f"two-band factor, rough gap {gap:.0f} eV: {band_factor:.2f}")
print(f"thermal factor at 300 K: {thermal[0]:.3f}")
print(f"thermal factor at 400 K: {thermal[1]:.3f}")
print(f"in-plane energy used: {in_plane:.3f} eV")
print(f"in-plane transmission factor: {in_plane_factor:.3f}")
print(f"rough breakdown field: {breakdown:.0f} MV/cm")
print(f"field / rough breakdown field: {field / breakdown:.2f}")
print(f"oxide voltage: {force * thickness:.2f} V")
print("all assertions hold")
```

It prints:

```
emitter kinetic energy: 10.0 eV
barrier above electron energy: 3.0 eV
emitter mass, oxide mass: 1.0, 0.5 free masses
oxide field: 8.0 MV/cm
force on electron: 0.80 eV/nm
oxide thickness: 8.0 nm
classical exit point: 3.750 nm
Airy length ell: 0.4567 nm
Airy argument xi: 8.2113
emitter wave number k: 16.201 1/nm
initial decay constant kappa: 6.275 1/nm
matching parameter gamma: 0.2703
velocity ratio r: 0.7746
matching prefactor P: 1.9365
bare exponent 2*zeta: 31.373
bare WKB exponential: 2.3710e-14
P times bare exponential: 4.5915e-14
exact Airy transmission: 4.5870e-14
direct-integration transmission: 4.5870e-14
exact / bare: 1.9346
exact / (P times bare): 0.99903
largest relative error, three ODE tests: 4.9e-08
interface density, numerical: 2.5205
interface density, 4/(1+r^2): 2.5000
barrier error from bare formula: 0.0422 eV
field 4 MV/cm, exact / bare: 1.9356
field 8 MV/cm, exact / bare: 1.9346
field 12 MV/cm, exact / bare: 1.9335
emitter 0.1 eV: P 0.5079, exact / bare 0.5143
emitter 1.0 eV: P 1.3997, exact / bare 1.4133
emitter 6.0 eV: P 2.0000, exact / bare 2.0035
emitter 10.0 eV: P 1.9365, exact / bare 1.9346
grading test, width 2.0 nm, force 0.2 eV/nm
equal masses, graded exact / WKB: 0.9984
equal masses, abrupt exact / WKB: 1.6836
finite / semi-infinite T at 8 nm: 0.863
same ratio on a coarse grid, 7 to 9 nm: 0.590 to 1.604
same ratio, velocity-matched anode: 1.009
image factor, permittivity 2.1: 17.49
image factor, permittivity 3.9: 5.25
two-band factor, rough gap 9 eV: 28.60
thermal factor at 300 K: 1.330
thermal factor at 400 K: 1.696
in-plane energy used: 0.025 eV
in-plane transmission factor: 0.456
rough breakdown field: 10 MV/cm
field / rough breakdown field: 0.80
oxide voltage: 6.40 V
all assertions hold
```
